# Ideal Bose gas in a box: response of pressure, entropy and heat capacity

## Question

A cubic box of side 50 µm holds $N=$ 500000 atoms of $^{39}$K in one internal state, each of mass $m=$ 39 amu. The scattering length is tuned to nearly zero. Treat the atoms as nonrelativistic ideal bosons: collisions establish equilibrium, and their contribution to the energy is set to zero. Use the formulas of the thermodynamic limit, $N,V\to\infty$ at fixed density $n=N/V$. The gas starts at half its condensation temperature, and the subscript $i$ marks this initial state.

Derive the pressure $P$, entropy $S$ and heat capacity $C_V$ on both sides of the transition. Then predict the sign and size of their response to each change below, first by reasoning and then by calculation. Every change starts from the initial state, and the same premises hold afterwards.

- **(a)** The atom number is doubled at fixed $V$ and $T$.
- **(b)** The volume is halved reversibly at fixed $N$ and $T$.
- **(c)** The atoms are replaced by $^{41}$K, of mass 41 amu, at fixed $N$, $V$ and $T$.
- **(d)** The volume is doubled reversibly, without exchange of heat.
- **(e)** The volume is doubled by free expansion, without exchange of heat or work.
- **(f)** The temperature is doubled, and then doubled again, at fixed $N$ and $V$.
- **(g)** The volume is increased eightfold, reversibly, at fixed $N$ and $T$.

## Solution

### General formulas

Let $k$ be Boltzmann's constant, take the single-particle ground level as the zero of energy, and write $z=e^{\mu/kT}$ for the fugacity, with $\mu$ the chemical potential. Define

$$\lambda=\sqrt{\frac{2\pi\hbar^2}{mkT}},\qquad g_s(z)=\sum_{l=1}^{\infty}\frac{z^l}{l^s}.$$

The series gives $z\,dg_s/dz=g_{s-1}$ and, for $s>1$, $g_s(1)=\zeta(s)$.

With $y=\varepsilon/kT$, the number of states in an energy interval $d\varepsilon$ is

$$\frac{V}{4\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\varepsilon^{1/2}\,d\varepsilon=\frac{2V}{\sqrt{\pi}\,\lambda^3}\,y^{1/2}\,dy .$$

Each state holds on average $1/(e^y/z-1)$ atoms and contributes $-\ln(1-ze^{-y})$ to $PV/kT$. Expanding both in powers of $z$ and integrating term by term gives the number of excited, or thermal, atoms and the pressure:

$$N_{\rm ex}=\frac{V}{\lambda^3}\,g_{3/2}(z),\qquad P=\frac{kT}{\lambda^3}\,g_{5/2}(z).\tag{1}$$

The ground level holds $N_0=z/(1-z)$ atoms. It adds $(kT/V)\ln(1+N_0)$ to the pressure, a term that vanishes in the thermodynamic limit because $N_0\le N$. The relations $S=V(\partial P/\partial T)_\mu$ and $U=TS-PV+\mu N$ then give

$$S=\frac52\,\frac{PV}{T}-Nk\ln z,\qquad U=\frac32\,PV.\tag{2}$$

Since $z\le1$, the excited states hold at most $\zeta(3/2)V/\lambda^3$ atoms. This capacity equals $N$ at

$$T_c=\frac{2\pi\hbar^2}{mk}\left(\frac{n}{\zeta(3/2)}\right)^{2/3}.\tag{3}$$

Below, $t=T/T_c$ is formed with the $T_c$ of the state in question, and $f=N_0/N$ is the condensate fraction.

### Below the transition

For $t<1$ the surplus atoms occupy the ground level, so $z\to1$ and $f=1-t^{3/2}$. With $r_0=\zeta(5/2)/\zeta(3/2)=$ 0.5135, equations (1) and (2) and $C_V=(\partial U/\partial T)_{N,V}$ give

$$P=\zeta(5/2)\frac{kT}{\lambda^3}=r_0\,nkT\,t^{3/2},\qquad \frac{S}{Nk}=\frac52\,r_0\,t^{3/2},\qquad \frac{C_V}{Nk}=\frac{15}{4}\,r_0\,t^{3/2}.\tag{4}$$

The coefficients are $5r_0/2=$ 1.284 and $15r_0/4=$ 1.926. Because $N_{\rm ex}=Nt^{3/2}$, they are also the entropy and heat capacity per thermal atom, in units of $k$. The condensate contributes to none of $P$, $S$ and $C_V$. For $t\le1$ the responses therefore follow from two scaling laws:

$$P\propto m^{3/2}\,T^{5/2},\qquad N_{\rm ex},\ S,\ C_V\propto V\,(mT)^{3/2}.\tag{5}$$

### Above the transition

For $t>1$ the condensate fraction is zero, and $z$ is fixed by

$$g_{3/2}(z)=x,\qquad x\equiv n\lambda^3=\zeta(3/2)\,t^{-3/2}.\tag{6}$$

With $r(z)=g_{5/2}/g_{3/2}$, equations (1) and (2) become

$$P=nkT\,r,\qquad U=\frac32NkT\,r,\qquad \frac{S}{Nk}=\frac52\,r-\ln z.\tag{7}$$

Differentiating the definition of $r$, and equation (6) at fixed $n$, gives

$$\frac{dr}{d\ln z}=1-\frac{g_{5/2}\,g_{1/2}}{g_{3/2}^2},\qquad T\frac{d\ln z}{dT}=-\frac32\,\frac{g_{3/2}}{g_{1/2}}.$$

The Cauchy–Schwarz inequality, applied to the series, gives $g_{3/2}^2<g_{5/2}\,g_{1/2}$. Hence $r$ falls from 1 to $r_0$ as $z$ rises from 0 to 1. Inserting both derivatives into $C_V/Nk=\tfrac32(r+T\,dr/dT)$ yields

$$\frac{C_V}{Nk}=\frac{15}{4}\,\frac{g_{5/2}(z)}{g_{3/2}(z)}-\frac94\,\frac{g_{3/2}(z)}{g_{1/2}(z)}.\tag{8}$$

As $z\to1$, the series $g_{1/2}$ diverges and the second term vanishes. The first tends to $15r_0/4$, so $C_V$ is continuous at $T_c$, as are $P$ and $S$.

For small $x$, inverting equation (6) gives $z=x-x^2/2^{3/2}+\dots$, and to first order

$$r\simeq1-\frac{x}{2^{5/2}},\qquad \frac{S}{Nk}\simeq\frac52-\ln x-\frac{x}{2^{7/2}},\qquad \frac{C_V}{Nk}\simeq\frac32\left(1+\frac{x}{2^{7/2}}\right).\tag{9}$$

The correction to $C_V$ is positive, so $C_V/Nk$ tends to $3/2$ from above at high temperature.

### The initial state

The density is 4.00 × 10¹² cm$^{-3}$. Equation (3) gives $T_c=$ 104 nK, so $T_i=$ 51.9 nK and $\lambda_i=$ 1.23 µm. The condensate fraction is $f_i=$ 0.646. From equations (2) and (4):

- $P_i=$ 5.20 × 10⁻¹³ Pa and $U_i=$ 9.76 × 10⁻²⁶ J;
- $S_i/Nk=$ 0.454 and $C_{V,i}/Nk=$ 0.681.

At $t=1/2$ the thermal share of the atoms is $2^{-3/2}$. The scaling laws (5) thus apply until that share has grown by the factor $2^{3/2}=$ 2.83.

### (a) Twice as many atoms

**Reasoning.** The capacity of the excited states is set by $V$, $m$ and $T$, and it is already filled. Every added atom enters the condensate. The response of $P$, $S$ and $C_V$ is zero, and the entropy per atom is halved.

**Calculation.** By equation (3), $T_c$ rises by the factor $2^{2/3}$ to 165 nK. Then $t=$ 0.315 and $f=$ 0.823. In equation (4) the doubling of $N$ cancels the halving of $t^{3/2}$, which leaves all three quantities at their initial values.

### (b) Isothermal compression to half the volume

**Reasoning.** At fixed temperature the density of thermal atoms is fixed. Halving the volume sends half of them into the condensate. The pressure stays constant, while $S$ and $C_V$ fall by half. The loss of entropy requires heat to leave the gas.

**Calculation.** The density and temperature are those of (a), so $t$ and $f$ take the same values as there. The work done on the gas and the heat released are

$$W=\tfrac12P_iV_i,\qquad Q_{\rm out}=\tfrac12T_iS_i=\tfrac54P_iV_i .$$

Their values are 3.25 × 10⁻²⁶ J and 8.13 × 10⁻²⁶ J. The difference $W-Q_{\rm out}=-\tfrac34P_iV_i=-\tfrac12U_i$ equals the energy change required by equation (2).

### (c) The heavier isotope

**Reasoning.** A larger mass shortens $\lambda$, so the excited states hold more atoms at the same temperature. The condensate shrinks, and $P$, $S$ and $C_V$ rise by a common factor. To first order in the mass change, equation (5) predicts a rise of $\tfrac32\,\Delta m/m$, or 7.7 %.

**Calculation.** Since $T_c\propto1/m$, it falls to 98.8 nK. This gives $t=$ 0.526 and $f=$ 0.619, so the gas remains condensed. The common factor is $(m_{41}/m_{39})^{3/2}=$ 1.078, a rise of 7.8 %.

### (d) Reversible adiabatic expansion

**Reasoning.** The entropy is conserved, and each thermal atom carries the fixed entropy $5r_0k/2$. Hence $N_{\rm ex}$, $f$ and $C_V$ do not change. The gas does work and cools, and its pressure falls with the temperature. By equation (5), $VT^{3/2}$ and $PV^{5/3}$ are constant.

**Calculation.** The temperature falls by the factor $2^{-2/3}$ to 32.7 nK. Equation (3) lowers $T_c$ by the same factor, so $t$ remains $1/2$: this cooling does not enlarge the condensate. The pressure falls by the factor $2^{-5/3}$ to 1.64 × 10⁻¹³ Pa. The work done by the gas is

$$\int_{V_i}^{2V_i}P\,dV=U_i\left(1-2^{-2/3}\right),$$

which amounts to 3.61 × 10⁻²⁶ J.

### (e) Free expansion

**Reasoning.** The energy is conserved, so $P=\tfrac{2}{3}\,U/V$ is halved. The process is irreversible and adiabatic, so $S$ rises. While a condensate remains, more entropy means more thermal atoms and a larger $C_V$. These atoms share the same total energy, so the temperature falls. It falls less than in (d), because no energy leaves as work.

**Calculation.** Suppose the final state is condensed. Then $U\propto VT^{5/2}$, and equations (3) and (5) give

$$\frac{T}{T_i}=2^{-2/5},\qquad \frac{S}{S_i}=\frac{C_V}{C_{V,i}}=2\cdot2^{-3/5}=2^{2/5},\qquad t=\frac12\,2^{2/3-2/5}.$$

The result $t=$ 0.602 is below 1, which confirms the supposition. The final temperature is 39.3 nK, and the condensate fraction drops to 0.533. Both $S$ and $C_V$ rise by 32.0 %.

### (f) Heating to the transition and beyond

**Reasoning.** The first doubling ends at $T_c$, so equation (5) applies throughout. The pressure rises by the factor $2^{5/2}$, and $S$ and $C_V$ rise by $2^{3/2}$.

During the second doubling no condensate is left to supply thermal atoms. The pressure $nkTr$ gains a factor 2 from the temperature and a further factor between 1 and $1/r_0$ from $r$. At $2T_c$ the ratio $P/P_i$ must therefore lie between 11.3 and 22.0.

The entropy keeps rising because heat is added. The heat capacity starts from 1.93 $Nk$ and has the lower limit $\tfrac{3}{2}\,Nk$ as $T\to\infty$, which suggests a fall. At $t=2$, equation (6) gives $x=$ 0.924, and equation (9) predicts $r\approx$ 0.837, $S/Nk\approx$ 2.498 and $C_V/Nk\approx$ 1.622.

**Calculation.** At $T_c$ the pressure is 2.94 × 10⁻¹² Pa, with $S/Nk=$ 1.284 and $C_V/Nk=$ 1.926. At $2T_c$ the numerical solution of equation (6) is $z=$ 0.6634, for which

- $g_{1/2}=$ 1.390,
- $g_{3/2}=$ 0.9236,
- $g_{5/2}=$ 0.7701.

Equations (7) and (8) give $r=$ 0.834, $S/Nk=$ 2.495 and $C_V/Nk=$ 1.631. Each first-order prediction is within one percent of the calculated value. The pressure is 9.56 × 10⁻¹² Pa, or 18.4 $P_i$, inside the predicted bounds.

The response of the heat capacity changes sign: the first doubling raises it by 183 %, and the second lowers it by 15.3 % of its value at $T_c$.

### (g) Isothermal expansion through the transition

**Reasoning.** At first the condensate supplies atoms to the growing volume. The pressure stays at $P_i$, while $S$ and $C_V$ grow in proportion to $V$. The condensate is exhausted at $V=2^{3/2}V_i$. Beyond that volume $z$ falls, and by equation (1) the pressure falls with it.

At $8V_i$ the transition temperature has dropped by a factor 4, so $t=2$, as at the end of (f). By equations (6) to (8), $t$ determines $z$, $S/Nk$ and $C_V/Nk$. The final entropy and heat capacity thus equal those of (f). At equal $z$ the pressure scales as $T^{5/2}$, so it is $4^{5/2}=$ 32 times smaller than in (f).

**Calculation.** With the fugacity found in (f),

$$\frac{P}{P_i}=\frac{g_{5/2}(z)}{\zeta(5/2)},$$

which equals 0.574. The eightfold expansion lowers the pressure by 42.6 %, to 2.99 × 10⁻¹³ Pa. The gas absorbs the heat $T_i(S-S_i)=$ 7.31 × 10⁻²⁵ J.

### Collected responses

| Change | $T/T_i$ | $t$ | $f$ | $P/P_i$ | $S/S_i$ | $C_V/C_{V,i}$ |
|---|---|---|---|---|---|---|
| Initial state | 1 | 1/2 | 0.646 | 1 | 1 | 1 |
| (a) $2N$ | 1 | 0.315 | 0.823 | 1 | 1 | 1 |
| (b) $V_i/2$, isothermal | 1 | 0.315 | 0.823 | 1 | 1/2 | 1/2 |
| (c) $^{41}$K | 1 | 0.526 | 0.619 | 1.08 | 1.08 | 1.08 |
| (d) $2V_i$, reversible adiabatic | 0.630 | 1/2 | 0.646 | 0.315 | 1 | 1 |
| (e) $2V_i$, free expansion | 0.758 | 0.602 | 0.533 | 1/2 | 1.32 | 1.32 |
| (f) $2T_i$ | 2 | 1 | 0 | 5.66 | 2.83 | 2.83 |
| (f) $4T_i$ | 4 | 2 | 0 | 18.4 | 5.50 | 2.40 |
| (g) $8V_i$, isothermal | 1 | 2 | 0 | 0.574 | 5.50 | 2.40 |

In every row with $t\le1$ the entropy and heat capacity change by the same factor, because equation (4) gives $C_V=\tfrac{3}{2}\,S$. In the two rows with $t=2$ the factors differ: the entropy lies above its value at the transition, and the heat capacity lies below its value there.